# Heat rectification by a two-level system between unequal bosonic baths: test program

```python
"""Heat rectification by a two-level system (TLS) between two bosonic baths.

Result under test, for splitting E = hbar*w0, coupling rates gL, gR and
Bose occupations nL, nR at w0:
  J = E gL gR (nL - nR) / [gL (1 + 2 nL) + gR (1 + 2 nR)]   (from L to R)
  R = (Jf - Jb)/(Jf + Jb)
    = (gR - gL)/(gR + gL) * (nh - nc)/(1 + nh + nc)
Jf: magnitude with the left bath hot; Jb: magnitude with the right bath hot.
nh, nc: occupations at the hot and cold temperatures.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import eigvalsh_tridiagonal
from scipy.constants import hbar, k as k_B, e as charge

splitting_meV = 20.0
E = splitting_meV * 1e-3 * charge
w0 = E / hbar
gamma = np.array([1.0e9, 9.0e9])          # left, right, in 1/s
T_hot, T_cold = 300.0, 150.0
asymmetry = (gamma[1] - gamma[0]) / gamma.sum()


def bose(T):
    return 1.0 / np.expm1(E / (k_B * np.asarray(T, dtype=float)))


def formula_current(g, n):
    return E * g[0] * g[1] * (n[0] - n[1]) / np.sum(g * (1 + 2 * n))


def formula_R(Th, Tc):
    nh, nc = bose(Th), bose(Tc)
    return asymmetry * (nh - nc) / (1 + nh + nc)


def ladder_steady(up, down, levels):
    """Steady populations and quanta per second entering from each bath.
    The step m-1 <-> m has rates m*up and m*down for each bath."""
    m = np.arange(1, levels)
    U, D = up.sum(), down.sum()
    W = np.zeros((levels, levels))
    for q in m:
        W[q, q - 1] += q * U
        W[q - 1, q - 1] -= q * U
        W[q - 1, q] += q * D
        W[q, q] -= q * D
    A = W / (U + D)
    A[-1, :] = 1.0
    rhs = np.zeros(levels)
    rhs[-1] = 1.0
    p = np.linalg.solve(A, rhs)
    flux = np.array([np.sum(m * (up[b] * p[:-1] - down[b] * p[1:]))
                     for b in range(2)])
    assert abs(flux.sum()) < 1e-9 * (U + D)
    return p, flux


def slowest_relaxation(up, down, levels):
    """Smallest nonzero decay rate of the ladder populations."""
    m = np.arange(1, levels)
    U, D = up.sum(), down.sum()
    diagonal = np.zeros(levels)
    diagonal[:-1] += m * U
    diagonal[1:] += m * D
    return eigvalsh_tridiagonal(diagonal, -m * np.sqrt(U * D))[1]


def boson_rates(T_left, T_right):
    n = bose([T_left, T_right])
    return gamma * n, gamma * (n + 1)


def ladder_pair(Th, Tc, levels):
    """Heat current magnitudes, left bath hot and right bath hot."""
    forward = ladder_steady(*boson_rates(Th, Tc), levels)[1][0]
    backward = -ladder_steady(*boson_rates(Tc, Th), levels)[1][0]
    return E * forward, E * backward


def contrast(a, b):
    return (a - b) / (a + b)


# Microscopic transition rates at finite time, frequencies in units of w0.
freq = np.linspace(1e-6, 40.0, 400001)
density = freq**3 * np.exp(-freq)
x_hot = E / (k_B * T_hot)
n_freq = 1.0 / np.expm1(x_hot * freq)
duration = 200.0
resonant = 2 * duration * np.sinc((freq - 1) * duration / np.pi)
counter = 2 * duration * np.sinc((freq + 1) * duration / np.pi)


def integrate(y):
    return np.sum((y[1:] + y[:-1]) * np.diff(freq)) / 2


rate_up = integrate(density * (n_freq * resonant + (n_freq + 1) * counter))
rate_down = integrate(density * ((n_freq + 1) * resonant + n_freq * counter))
golden = 2 * np.pi * np.exp(-1.0)
n_hot, n_cold = bose(T_hot), bose(T_cold)
assert abs(rate_up / (golden * n_hot) - 1) < 2e-3
assert abs(rate_down / (golden * (n_hot + 1)) - 1) < 2e-3

# TLS: numerical steady state against the closed formulas.
n_f = np.array([n_hot, n_cold])
n_b = n_f[::-1]
J_f, J_b = ladder_pair(T_hot, T_cold, 2)
R_tls = contrast(J_f, J_b)
assert abs(J_f / formula_current(gamma, n_f) - 1) < 1e-9
assert abs(J_b / -formula_current(gamma, n_b) - 1) < 1e-9
assert abs(R_tls - formula_R(T_hot, T_cold)) < 1e-9
a_h, a_c = E / (2 * k_B * T_hot), E / (2 * k_B * T_cold)
assert abs(R_tls - asymmetry * np.sinh(a_c - a_h) / np.sinh(a_c + a_h)) < 1e-9
pe_f = ladder_steady(*boson_rates(T_hot, T_cold), 2)[0][1]
pe_b = ladder_steady(*boson_rates(T_cold, T_hot), 2)[0][1]
assert abs(pe_f - np.sum(gamma * n_f) / np.sum(gamma * (1 + 2 * n_f))) < 1e-10

# Relaxation depends on the temperature arrangement for the TLS,
# but not for the harmonic oscillator.
relax_f = slowest_relaxation(*boson_rates(T_hot, T_cold), 2)
relax_b = slowest_relaxation(*boson_rates(T_cold, T_hot), 2)
assert abs(relax_f / np.sum(gamma * (1 + 2 * n_f)) - 1) < 1e-9
assert abs(J_f / J_b - relax_b / relax_f) < 1e-8
osc_f = slowest_relaxation(*boson_rates(T_hot, T_cold), 80)
osc_b = slowest_relaxation(*boson_rates(T_cold, T_hot), 80)
assert abs(osc_f / gamma.sum() - 1) < 1e-6
assert abs(osc_b / gamma.sum() - 1) < 1e-6

# Series-contact form with contact rates G and equilibrium populations f.
G = gamma * (1 + 2 * n_f)
f_eq = 1 / (np.exp(E / (k_B * np.array([T_hot, T_cold]))) + 1)
J_series = E * G[0] * G[1] * (f_eq[0] - f_eq[1]) / G.sum()
assert abs(J_series / J_f - 1) < 1e-9

# Ladders of N levels: removing saturation removes rectification.
J_osc = E * gamma[0] * gamma[1] * (n_hot - n_cold) / gamma.sum()
ladder_sizes = [2, 3, 5, 10, 80]
ladder_R = []
for size in ladder_sizes:
    pair = ladder_pair(T_hot, T_cold, size)
    p_top = ladder_steady(*boson_rates(T_hot, T_cold), size)[0][-1]
    assert abs(pair[0] / (J_osc * (1 - size * p_top)) - 1) < 1e-8
    ladder_R.append(contrast(*pair))
assert all(np.diff(ladder_R) < 0) and abs(ladder_R[-1]) < 1e-8

# Baths made of two-level units, with coupling rates that do not depend on
# temperature: the TLS saturates but does not rectify.
flux_f = ladder_steady(gamma * f_eq, gamma * (1 - f_eq), 2)[1][0]
f_swap = f_eq[::-1]
flux_b = -ladder_steady(gamma * f_swap, gamma * (1 - f_swap), 2)[1][0]
R_unit = contrast(flux_f, flux_b)
assert flux_f > 0 and abs(R_unit) < 1e-9

# Limits, each from numerical steady states. The classical and 1e7 K cases
# are formal limits of the rate equations: at these fixed coupling rates,
# relaxation is no longer slow compared with w0.
T_mid, bias = 225.0, 1.0
x_mid = E / (k_B * T_mid)
R_small = contrast(*ladder_pair(T_mid + bias / 2, T_mid - bias / 2, 2))
R_linear = asymmetry * x_mid / (2 * np.sinh(x_mid)) * bias / T_mid
assert abs(R_small / R_linear - 1) < 1e-4
R_classical = contrast(*ladder_pair(1000 * T_hot, 1000 * T_cold, 2))
classical_limit = asymmetry * (T_hot - T_cold) / (T_hot + T_cold)
assert abs(R_classical / classical_limit - 1) < 1e-4
J_inf_f, J_inf_b = ladder_pair(1e7, T_cold, 2)
assert abs(J_inf_f / (E * gamma[1] / 2) - 1) < 1e-3
assert abs(J_inf_b / (E * gamma[0] / 2) - 1) < 1e-3


def damped_mode_flux(n, levels, g_rate):
    """Full density matrix of a TLS coupled to two damped thermal modes.
    Mode energy damping is 1; coherent coupling c gives g_rate = 4 c**2.
    Returns quanta per unit time entering the TLS from the left mode."""
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    modes = [sp.diags(np.sqrt(np.arange(1, L)), 1) for L in levels]
    eye = [sp.identity(L) for L in levels]
    s = sp.kron(lower, sp.kron(eye[0], eye[1])).tocsr()
    a = [sp.kron(sp.identity(2), sp.kron(modes[0], eye[1])).tocsr(),
         sp.kron(sp.identity(2), sp.kron(eye[0], modes[1])).tocsr()]
    coupling = [np.sqrt(g_rate[b]) / 2 * (s.T @ a[b] + a[b].T @ s)
                for b in range(2)]
    H = coupling[0] + coupling[1]
    dim = H.shape[0]
    one = sp.identity(dim)
    L = -1j * (sp.kron(H, one) - sp.kron(one, H.T))
    for b in range(2):
        for rate, c in ((n[b] + 1, a[b]), (n[b], a[b].T)):
            cc = c.T @ c
            L = L + rate * (sp.kron(c, c) - 0.5 * sp.kron(cc, one)
                            - 0.5 * sp.kron(one, cc.T))
    excited = s.T @ s
    number = excited + a[0].T @ a[0] + a[1].T @ a[1]
    charge_number = np.rint(number.diagonal()).astype(int)
    same = charge_number[:, None] == charge_number[None, :]
    keep = np.flatnonzero(same.ravel())
    L = L.tocsr()[keep][:, keep].tolil()
    trace_row = (keep // dim == keep % dim).astype(complex)
    L[0, :] = trace_row
    rhs = np.zeros(len(keep), dtype=complex)
    rhs[0] = 1.0
    solution = spsolve(L.tocsc(), rhs)
    rho = np.zeros(dim * dim, dtype=complex)
    rho[keep] = solution
    rho = rho.reshape(dim, dim)
    current = 1j * (coupling[0] @ excited - excited @ coupling[0])
    return float(np.real(np.sum(current.toarray() * rho.T)))


weak = np.array([1e-5, 9e-5])
strong = 1000 * weak
full_f = damped_mode_flux(n_f, (14, 7), weak)
full_b = -damped_mode_flux(n_b, (7, 14), weak)
full_strong = damped_mode_flux(n_f, (14, 7), strong)
ratio_weak_f = full_f / (formula_current(weak, n_f) / E)
ratio_weak_b = full_b / (-formula_current(weak, n_b) / E)
ratio_strong = full_strong / (formula_current(strong, n_f) / E)
R_full = contrast(full_f, full_b)
# Tolerance covers the finite number of mode levels and finite coupling.
assert abs(ratio_weak_f - 1) < 4e-3 and abs(ratio_weak_b - 1) < 4e-3
assert abs(R_full - R_tls) < 3e-3
assert abs(ratio_weak_f - 1) < abs(ratio_strong - 1) / 5

print(f"splitting E = {splitting_meV:.1f} meV")
print(f"angular frequency w0 = {w0:.4e} rad/s")
print(f"coupling rate left  = {gamma[0]:.2e} 1/s")
print(f"coupling rate right = {gamma[1]:.2e} 1/s")
print(f"hot, cold temperature = {T_hot:.0f}, {T_cold:.0f} K")
print(f"E/kT hot, cold = {2*a_h:.4f}, {2*a_c:.4f}")
print(f"Bose occupation hot, cold = {n_hot:.4f}, {n_cold:.4f}")
print(f"equilibrium p_e hot, cold = {f_eq[0]:.4f}, {f_eq[1]:.4f}")
print(f"coupling asymmetry = {asymmetry:.4f}")
print(f"thermal factor of R = {R_tls/asymmetry:.4f}")
print(f"p_e, left hot  = {pe_f:.4f}")
print(f"p_e, right hot = {pe_b:.4f}")
print(f"p_g - p_e, left hot, right hot = {1-2*pe_f:.4f}, {1-2*pe_b:.4f}")
print(f"TLS relaxation, left hot  = {relax_f:.4e} 1/s")
print(f"TLS relaxation, right hot = {relax_b:.4e} 1/s")
print(f"TLS relaxation / w0, right hot = {relax_b/w0:.2e}")
print(f"oscillator relaxation, left hot  = {osc_f:.4e} 1/s")
print(f"oscillator relaxation, right hot = {osc_b:.4e} 1/s")
print(f"heat current, left hot  = {J_f*1e12:.4f} pW")
print(f"heat current, right hot = {J_b*1e12:.4f} pW")
print(f"heat current, left hot  = {J_f/charge:.4e} eV/s")
print(f"heat current, right hot = {J_b/charge:.4e} eV/s")
print(f"oscillator heat current = {J_osc*1e12:.4f} pW")
print(f"current ratio left hot / right hot = {J_f/J_b:.4f}")
print(f"rectification R = {R_tls:.4f}")
for size, value in zip(ladder_sizes, ladder_R):
    print(f"R of ladder with {size} levels = {abs(value):.5f}")
print(f"|R| with baths of two-level units = {abs(R_unit):.1e}")
for T in (200.0, 600.0, 1200.0):
    print(f"R at hot {T:.0f} K, cold {T_cold:.0f} K = "
          f"{contrast(*ladder_pair(T, T_cold, 2)):.4f}")
print(f"R for 1 K bias at {T_mid:.0f} K = {R_small:.4e}")
print(f"small-bias formula for it = {R_linear:.4e}")
print(f"classical limit of R, 2:1 temperatures = {classical_limit:.4f}")
print(f"current at hot 1e7 K, left hot  = {J_inf_f*1e12:.4f} pW")
print(f"current at hot 1e7 K, right hot = {J_inf_b*1e12:.4f} pW")
print(f"current ratio at hot 1e7 K = {J_inf_f/J_inf_b:.4f}")
print(f"finite-time / golden-rule rate, up   = {rate_up/(golden*n_hot):.5f}")
print(f"finite-time / golden-rule rate, down = "
      f"{rate_down/(golden*(n_hot+1)):.5f}")
print(f"damped-mode model: (gL+gR)/mode damping, weak = {weak.sum():.1e}")
print(f"full / formula current, weak, left hot  = {ratio_weak_f:.5f}")
print(f"full / formula current, weak, right hot = {ratio_weak_b:.5f}")
print(f"R of full density matrix, weak = {R_full:.4f}")
print(f"damped-mode model: (gL+gR)/mode damping, strong = {strong.sum():.1e}")
print(f"full / formula current, strong, left hot = {ratio_strong:.4f}")
print("every check passed")
```

Running it gives:

```
splitting E = 20.0 meV
angular frequency w0 = 3.0385e+13 rad/s
coupling rate left  = 1.00e+09 1/s
coupling rate right = 9.00e+09 1/s
hot, cold temperature = 300, 150 K
E/kT hot, cold = 0.7736, 1.5473
Bose occupation hot, cold = 0.8564, 0.2704
equilibrium p_e hot, cold = 0.3157, 0.1755
coupling asymmetry = 0.8000
thermal factor of R = 0.2756
p_e, left hot  = 0.1984
p_e, right hot = 0.3074
p_g - p_e, left hot, right hot = 0.6032, 0.3853
TLS relaxation, left hot  = 1.6580e+10 1/s
TLS relaxation, right hot = 2.5957e+10 1/s
TLS relaxation / w0, right hot = 8.54e-04
oscillator relaxation, left hot  = 1.0000e+10 1/s
oscillator relaxation, right hot = 1.0000e+10 1/s
heat current, left hot  = 1.0194 pW
heat current, right hot = 0.6511 pW
heat current, left hot  = 6.3628e+06 eV/s
heat current, right hot = 4.0642e+06 eV/s
oscillator heat current = 1.6902 pW
current ratio left hot / right hot = 1.5656
rectification R = 0.2204
R of ladder with 2 levels = 0.22045
R of ladder with 3 levels = 0.14648
R of ladder with 5 levels = 0.05096
R of ladder with 10 levels = 0.00185
R of ladder with 80 levels = 0.00000
|R| with baths of two-level units = 1.2e-16
R at hot 200 K, cold 150 K = 0.0862
R at hot 600 K, cold 150 K = 0.4362
R at hot 1200 K, cold 150 K = 0.5931
R for 1 K bias at 225 K = 1.4977e-03
small-bias formula for it = 1.4977e-03
classical limit of R, 2:1 temperatures = 0.2667
current at hot 1e7 K, left hot  = 14.4170 pW
current at hot 1e7 K, right hot = 1.6021 pW
current ratio at hot 1e7 K = 8.9986
finite-time / golden-rule rate, up   = 1.00000
finite-time / golden-rule rate, down = 1.00000
damped-mode model: (gL+gR)/mode damping, weak = 1.0e-04
full / formula current, weak, left hot  = 0.99686
full / formula current, weak, right hot = 0.99678
R of full density matrix, weak = 0.2205
damped-mode model: (gL+gR)/mode damping, strong = 1.0e-01
full / formula current, strong, left hot = 0.9247
every check passed
```
